# Core-polarization corrected dipole operator and alkali resonance line strengths: a numerical check

```python
# Core-polarization corrected dipole operator (atomic units unless stated).
# Result under test: d = -r[1 - alpha(w) g(r)/r^3], V_pol = -alpha g^2/(2 r^4),
# S/S0 = (1 - alpha X)^2, X = <p|g/r^2|s>/<p|r|s>, S = 2 R^2, f = (2/3) w R^2.
# alpha: core dipole polarizability, w: line frequency, R: radial dipole integral,
# g: cutoff defined by induced Coulomb potential -alpha g cos(theta)/r^2 per unit field,
# w0: core mode frequency of the oscillator model, N, Z: core electrons, nuclear charge.
# For a core mode w0 the formula is the adiabatic limit: error O(alpha/w0), reduced to
# O(alpha/w0^2) by the non-adiabatic potential alpha |grad E|^2/(4 w0), E = g r/r^3.
import numpy as np
from scipy.linalg import eigh, cholesky, solve_triangular
from scipy.special import gamma, eval_genlaguerre, eval_legendre
from scipy.integrate import quad
from scipy.constants import physical_constants
from pyscf import gto, scf
from pyscf.dft import libxc
scf.hf.MUTE_CHKFILE = True
EV = physical_constants['Hartree energy in eV'][0]
pi = np.pi

# ---- A. electron + 3D oscillator core, full diagonalization (sinc DVR) ----
ang = [(l, m) for l in range(4) for m in range(-l, l + 1)]
nz = np.zeros((16, 16)); npl = np.zeros((16, 16))   # cos(th), sin(th) e^{i phi}
for j, (l, m) in enumerate(ang):
    if l < 3:
        den = (2*l + 1)*(2*l + 3); i = ang.index((l + 1, m))
        nz[i, j] = nz[j, i] = np.sqrt(((l + 1)**2 - m*m)/den)
        npl[ang.index((l + 1, m + 1)), j] = -np.sqrt((l + m + 1)*(l + m + 2)/den)
    if l > 0 and abs(m + 1) <= l - 1:
        npl[ang.index((l - 1, m + 1)), j] = np.sqrt((l - m)*(l - m - 1)/((2*l - 1)*(2*l + 1)))
assert np.allclose((nz@nz + (npl@npl.T + npl.T@npl)/2)[:9, :9], np.eye(9))
assert np.allclose((nz@npl - npl@nz)[:9, :9], 0)
osc = [(a, b, c) for a in range(3) for b in range(3) for c in range(3) if a + b + c <= 2]
def lower(ax):
    A = np.zeros((10, 10))
    for j, st in enumerate(osc):
        if st[ax]:
            t = list(st); t[ax] -= 1; A[osc.index(tuple(t)), j] = np.sqrt(st[ax])
    return A
Az = lower(2) + lower(2).T
Ap = np.sqrt(2)*(lower(1) + lower(0).T)
Cdot = np.kron(nz, Az) + 0.5*(np.kron(npl.T, Ap) + np.kron(npl, Ap.T))
Lq = np.array([l for l, m in ang for o in osc]); Nq = np.array([sum(o) for a in ang for o in osc])
Mq = np.array([m + o[0] - o[1] for l, m in ang for o in osc])
blocks = [np.where((Mq == 0) & ((Lq + Nq) % 2 == p))[0] for p in (0, 1)]
hd, nd, a_soft, rc = 0.5, 56, 2.0, 2.0
ii = np.arange(1, nd + 1); x = hd*ii
dif = np.subtract.outer(ii, ii); np.fill_diagonal(dif, 1)
Td = (-1.0)**np.add.outer(ii, ii)*(2.0/dif**2 - 2.0/np.add.outer(ii, ii)**2)
np.fill_diagonal(Td, pi**2/3 - 0.5/ii**2); Td /= 2*hd*hd
hl = [Td + np.diag(l*(l + 1)/(2*x*x) - 1/np.sqrt(x*x + a_soft**2)) for l in range(4)]
fE = x/(x*x + rc*rc)**1.5
gradE2 = ((rc*rc - 2*x*x)/(x*x + rc*rc)**2.5)**2 + 2*fE**2/x**2

def exact(al, w0):
    s = np.sqrt(al*w0/2); out = []
    for b in blocks:
        H = np.kron(-s*Cdot[np.ix_(b, b)], np.diag(fE))
        for k, q in enumerate(b):
            H[k*nd:(k + 1)*nd, k*nd:(k + 1)*nd] += hl[Lq[q]] + w0*Nq[q]*np.eye(nd)
        e, v = eigh(H, subset_by_index=[0, 0]); out.append((e[0], v[:, 0].reshape(len(b), nd)))
    (es, vs), (ep, vp) = out; ix = np.ix_(blocks[1], blocks[0])
    val = -np.sum(vp*(np.kron(nz, np.eye(10))[ix]@vs)*x)
    core = s*np.sum(vp*(np.kron(np.eye(16), Az)[ix]@vs))
    return es, ep - es, core/val, 6*(val + core)**2
def one_electron(extra, al, w0):
    es, us = eigh(hl[0] + np.diag(extra)); ep, up = eigh(hl[1] + np.diag(extra))
    t = us[:, 0]*up[:, 0]; w = ep[0] - es[0]; R = t@x; X = t@fE/R
    return es[0], w, X, 2*R*R, 2*R*R*(1 - al*w0**2/(w0**2 - w*w)*X)**2
print(f"model: a={a_soft} rc={rc} bohr, DVR step {hd} bohr, {nd} points")
e0, wb, X0, S0, _ = one_electron(0*x, 0.0, 1.0)
print(f"model bare: Es={e0:.6f} Eh w={wb:.6f} Eh X={X0:.6f} au S0={S0:.5f} au")
al, w0 = 0.05, 0.4
_, wx, ratio, _ = exact(al, w0); dyn = -al*w0**2/(w0**2 - wx**2)*X0
print(f"alpha={al} au w0={w0} Eh: core/valence dipole exact {ratio:.4e}")
print(f"   -alpha(w)X {dyn:.4e}   -alpha(0)X {-al*X0:.4e}")
assert abs(ratio/dyn - 1) < 5e-3 and abs(ratio/(-al*X0) - 1) > 5*abs(ratio/dyn - 1)
al = 4.0; gaps, Sx = [], []
g1 = one_electron(-al*fE/(2*x*x), al, 8.0)
stat = one_electron(-al*fE**2/2, al, 1e8)         # static alpha, V_pol orbitals
print(f"alpha={al} au: Es with g unsquared {g1[0]:.6f} Eh, X(Vpol orbitals)={stat[2]:.6f} au")
print(f"   S on Vpol orbitals: bare r {stat[3]:.5f}, static HHJ {stat[4]:.5f} au")
for w0 in (4.0, 8.0, 16.0):
    ex = exact(al, w0); po = one_electron(-al*fE**2/2, al, w0)
    na = one_electron(-al*fE**2/2 + al*gradE2/(4*w0), al, w0)
    gaps.append([ex[0] - po[0], ex[3] - po[4], ex[0] - na[0], ex[3] - na[4]]); Sx.append(ex[3])
    print(f"w0={w0} Eh: Es exact {ex[0]:.6f} Vpol {po[0]:.6f} +nonad {na[0]:.6f} Eh")
    print(f"   S exact {ex[3]:.5f} HHJ {po[4]:.5f} HHJ+nonad {na[4]:.5f} au")
    assert abs(ex[0] - na[0]) < abs(ex[0] - po[0])/3
    assert abs(ex[0] - g1[0]) > 10*abs(ex[0] - po[0])
    assert abs(ex[3] - na[4]) < 0.5*abs(ex[3] - po[4])
assert abs(ex[3] - po[4]) < 0.05*(po[3] - po[4])
gaps = np.array(gaps); gr = gaps[:-1]/gaps[1:]
assert np.all((gr[:, :2] > 1.6) & (gr[:, :2] < 2.2))      # 1/w0 law: ratio tends to 2
assert np.all((gr[:, 2:] > 2.6) & (gr[:, 2:] < 4.4))      # 1/w0^2 law: ratio tends to 4
Sinf = 2*Sx[2] - Sx[1]
assert abs(Sinf - stat[4]) < 0.01*(stat[3] - stat[4])
lin = ex[2]/exact(2.0, 16.0)[2]
print("error ratios w0=4/8  (E, S; E, S with nonad): " + " ".join(f"{t:.2f}" for t in gr[0]))
print("error ratios w0=8/16 (E, S; E, S with nonad): " + " ".join(f"{t:.2f}" for t in gr[1]))
print(f"S exact extrapolated to w0=inf {Sinf:.5f} au; core share alpha=4/2: {lin:.3f}")
assert abs(lin/2 - 1) < 0.1 and ex[2] < 0

# ---- B. hydrogen: X = w^2 for g = 1, sign reversal with a cutoff ----
uH = lambda n, l, r: r**(l + 1)*np.exp(-r/n)*eval_genlaguerre(n - l - 1, 2*l + 1, 2*r/n)
def XH(n, l, n2, g):
    I = lambda F: quad(lambda r: uH(n, l, r)*uH(n2, l + 1, r)*F(r), 0, 150, limit=300)[0]
    return I(lambda r: g(r)/r**2)/I(lambda r: r)
for n, l, n2 in ((1, 0, 2), (2, 0, 3), (3, 2, 4)):
    w = 0.5/n**2 - 0.5/n2**2; X = XH(n, l, n2, lambda r: 1.0)
    print(f"H n={n},l={l}->n={n2}: X(g=1)={X:.6e} w^2={w*w:.6e} au")
    assert abs(X/w**2 - 1) < 1e-6
Xc = XH(2, 0, 3, lambda r: np.sqrt(-np.expm1(-(r/2)**6)))
print(f"H 2s-3p, cutoff radius 2 bohr: X={Xc:.4e} au"); assert Xc < 0

# ---- C. alkali atoms: radial HF valence orbitals, TDLDA core response ----
h = 0.04; r = np.exp(np.arange(np.log(1e-5), np.log(120.0), h)); wt = h*r
rl, rg = np.minimum.outer(r, r), np.maximum.outer(r, r); G = []
for k in range(5):       # diagonal factor: Euler-Maclaurin term for the kernel cusp
    g = rl**k/rg**(k + 1); g[np.diag_indices(len(r))] *= 1 - h*(2*k + 1)/12; G.append(g)
xg, wg = np.polynomial.legendre.leggauss(8)
tj2 = lambda a, b, c: 0.5*np.sum(wg*eval_legendre(a, xg)*eval_legendre(b, xg)*eval_legendre(c, xg))
Mx = [[(2*c + 1)*sum(tj2(l, k, c)*G[k] for k in range(abs(l - c), l + c + 1, 2))
       for c in range(3)] for l in range(3)]
def extrapolate(xs, es):
    if len(xs) == 1: return xs[-1]
    c = np.linalg.lstsq(np.diff(np.array(es), axis=0).T, es[-1], rcond=None)[0]
    return xs[-1] - np.diff(np.array(xs), axis=0).T@c
def xc(n):
    o = libxc.eval_xc('LDA,VWN', np.maximum(n, 0)/(4*pi*r*r), spin=0, deriv=2)
    return np.nan_to_num(np.ravel(o[1][0])), np.nan_to_num(np.ravel(o[2][0]))

def atom(name, Z):
    N = Z - 1; occ = {3: (1, 0, 0, 0), 11: (2, 1, 0, 0), 19: (3, 2, 0, 0),
                      37: (4, 3, 1, 0), 55: (5, 4, 2, 0)}[Z]
    nb = int(np.log(1000*Z*Z/0.002)/np.log(1.9)) + 1; a = 0.002*1.9**np.arange(nb)
    p, ab = np.add.outer(a, a), np.outer(a, a); B, H0 = [], []
    for l in range(4):
        S = (2*np.sqrt(ab)/p)**(l + 1.5)
        H = ((2*l + 3)*ab/p - Z*gamma(l + 1)/gamma(l + 1.5)*np.sqrt(p))*S
        chi = np.sqrt(2*(2*a)**(l + 1.5)/gamma(l + 1.5))[:, None]*r**(l + 1)*np.exp(-np.outer(a, r*r))
        Li = solve_triangular(cholesky(S, lower=True), np.eye(nb), lower=True)
        B.append(Li@chi); H = Li@H@Li.T; H0.append((H + H.T)/2)
    solve_l = lambda l, v: eigh(H0[l] + (B[l]*(wt*v))@B[l].T)
    dens = lambda v: sum(2*(2*l + 1)*((solve_l(l, v)[1][:, :occ[l]].T@B[l])**2).sum(0)
                         for l in range(3) if occ[l])
    n = dens(N*(1 - 1/(1 + 0.536*r*Z**(1/3)/0.8853)**2)/r); xs, es = [], []
    for it in range(150):
        v = G[0]@(wt*n) + xc(n)[0]; res = dens(v) - n
        if wt@abs(res) < 1e-6: break
        xs = (xs + [n + 0.3*res])[-8:]; es = (es + [res*np.sqrt(wt)])[-8:]; n = extrapolate(xs, es)
    assert wt@abs(res) < 1e-6
    n = dens(v)          # density of the orbitals that enter the response
    sol = [solve_l(l, v) for l in range(4)]; U = [sol[l][1].T@B[l] for l in range(4)]
    T, D, Lg = [], [], []
    for l in range(3):
        for i in range(occ[l]):
            for l2 in (l - 1, l + 1):
                if l2 >= 0:
                    T.append(U[l][i]*U[l2][occ[l2]:]); d = sol[l2][0][occ[l2]:] - sol[l][0][i]
                    D.append(d); Lg.append(np.full(len(d), max(l, l2)))
    T, D, Lg = np.vstack(T), np.concatenate(D), np.concatenate(Lg); TW = T*wt
    K = 4*pi/3*TW@G[1]@TW.T + (TW*(xc(n)[1]/r**2))@T.T
    def respond(w):      # returns alpha(w) and induced Coulomb potential per unit field
        c = Lg*D/(D*D - w*w)/pi
        q = -(c*np.linalg.solve(np.eye(len(D)) + K*c, TW@r))@T
        return -4*pi/3*np.sum(wt*r*q), 4*pi/3*G[1]@(wt*q)
    ls = [0, 1, 2] if occ[2] else [0, 1]; C = [sol[l][1] for l in ls]; xs, es = [], []
    for it in range(60):
        P = [C[l][:, :occ[l]].T@B[l] for l in ls]; rho = [P[l].T@P[l] if occ[l] else None for l in ls]
        vH = G[0]@(wt*sum(2*(2*l + 1)*(P[l]**2).sum(0) for l in ls)); F, E = [], []
        for l in ls:
            BW = B[l]*wt; Kg = sum(Mx[l][c]*rho[c] for c in ls if occ[c])
            f = H0[l] + (BW*vH)@B[l].T - BW@Kg@BW.T; Dm = C[l][:, :occ[l]]@C[l][:, :occ[l]].T
            F.append(f); E.append(f@Dm - Dm@f)
        err = abs(np.array(E)).max()
        if err < 3e-6: break
        xs = (xs + [np.ravel(F)])[-8:]; es = (es + [np.ravel(E)])[-8:]
        C = [eigh(f)[1] for f in extrapolate(xs, es).reshape(len(ls), nb, nb)]
    assert err < 3e-6
    al0, v0 = respond(0.0); g0 = -r*r*v0/al0; gat = lambda s: np.interp(np.log(s), np.log(r), g0)
    shield = -v0[0]/r[0]
    assert abs(shield/(N/Z) - 1) < 1e-2 and abs(gat(12.0) - 1) < 1e-3
    hf, pol = [], []
    for l in (0, 1):
        e, c = eigh(F[l]); e, u = e[occ[l]:], c[:, occ[l]:].T@B[l]; hf.append((e, u))
        e2, c2 = eigh(np.diag(e) - (u*(wt*v0**2/(2*al0)))@u.T); pol.append((e2, c2.T@u))
    def line(o, j):      # w, alpha(w), R, alpha X, static alpha X, X for g = 1
        w = o[1][0][j] - o[0][0][0]; t = wt*o[0][1][0]*o[1][1][j]; alw, vw = respond(w); R = t@r
        return w, alw, abs(R), -(t@vw)/R, -(t@v0)/R, (t@r**-2)/R
    w, alw, R, y, ys, X1 = line(hf, 0); w2, _, R2, y2, _, _ = line(hf, 1)
    wp, _, Rp, yp, _, _ = line(pol, 0)
    print(f"{name}+: alpha0={al0:.4f} au, alpha g/r^3(0)={shield:.4f}, N/Z={N/Z:.4f}")
    print("  g(1,2,3,4,6 bohr)= " + " ".join(f"{gat(s):.3f}" for s in (1., 2., 3., 4., 6.)))
    print(f"  HF: Es={hf[0][0][0]:.5f} w={w:.5f} Eh alpha(w)={alw:.4f} R={R:.4f} X={y/alw:.5f} X(g=1)={X1:.5f} au")
    print(f"  alphaX={y:.5f} S0={2*R*R:.3f} S={2*(R*(1-y))**2:.3f} au dS/S={100*((1-y)**2-1):.2f} %")
    print(f"  ns-(n+1)p: w={w2:.5f} Eh |R|={R2:.4f} au alphaX={y2:.4f}")
    print(f"  +Vpol: w={wp:.5f} Eh ({wp*EV:.3f} eV) R={Rp:.4f} alphaX={yp:.5f} "
          f"S={2*(Rp*(1-yp))**2:.3f} au f={2/3*wp*(Rp*(1-yp))**2:.4f}")
    assert 0 < y < 0.2 and 0 < yp < 0.2 and abs(y2) > y and Rp < R and alw > al0
    return dict(al=alw, al0=al0, y=y, ys=ys, R=R, es=hf[0][0][0], ep=hf[1][0][0])
A = {s: atom(s, Z) for s, Z in (('Li', 3), ('Na', 11), ('K', 19), ('Rb', 37), ('Cs', 55))}
ys_ = [d['y'] for d in A.values()]; als = [d['al'] for d in A.values()]
assert np.all(np.diff(ys_) > 0) and np.all(np.diff(als) > 0)
Xr = (ys_[0]/als[0])/(ys_[-1]/als[-1]); assert Xr > 2
print(f"Cs/Li: alpha ratio {als[-1]/als[0]:.1f}, alphaX ratio {ys_[-1]/ys_[0]:.1f}; X(Li)/X(Cs)={Xr:.2f}")

# ---- D. finite-field Hartree-Fock Na+ (pyscf): direct and exchange response ----
mol = gto.M(atom='Na 0 0 0', charge=1, verbose=0, basis={'Na': gto.etbs(
    [(0, 20, 0.008, 2.4), (1, 13, 0.008, 2.4), (2, 7, 0.15, 2.4)])})
z = mol.intor('int1e_r')[2]
m0 = scf.RHF(mol); m0.conv_tol = 1e-10; m0.conv_tol_grad = 1e-6; m0.kernel(); assert m0.converged
hc = m0.get_hcore(); Ff = 0.004
def dm_field(F):
    m = scf.RHF(mol); m._eri = m0._eri; m.get_hcore = lambda *a: hc + F*z
    m.conv_tol = 1e-10; m.conv_tol_grad = 1e-6; m.kernel(m0.make_rdm1()); assert m.converged
    return m.make_rdm1()
par = np.concatenate([np.full(2*mol.bas_angular(i) + 1, (-1.0)**mol.bas_angular(i))
                      for i in range(mol.nbas)])
dm1 = (dm_field(Ff) - dm_field(-Ff))/(2*Ff)*(1 - np.outer(par, par))/2   # odd-parity response
alH = -np.sum(dm1*z)
cs = m0.mo_coeff[:, 5]; c3 = m0.mo_coeff[:, 6:9]; cp = c3@(c3.T@z@cs); zsp = np.sqrt(cp@z@cs); cp /= zsp
J1, K1 = m0.get_jk(mol, dm1); yJ = -(cp@J1@cs)/zsp; yK = 0.5*(cp@K1@cs)/zsp
rr = np.exp(np.arange(np.log(1e-3), np.log(40.0), 0.07)); vax = []
for s in rr:
    with mol.with_rinv_origin((0, 0, s)):
        vax.append(np.sum(dm1*mol.intor('int1e_rinv')))
gH = -rr**2*np.array(vax)/alH
ao = mol.eval_gto('GTOval_sph', np.c_[0*rr, 0*rr, rr])
yR = alH*4*pi/3*np.sum(0.07*rr*(ao@cs)*(ao@cp)*gH)/zsp
Na = A['Na']
print(f"pyscf Na+: field {Ff} au, alpha(HF)={alH:.4f} au, g({rr[-1]:.1f} bohr)={gH[-1]:.4f}")
print(f"  E3s={m0.mo_energy[5]:.5f} E3p={m0.mo_energy[6]:.5f} Eh R={np.sqrt(3)*zsp:.4f} au")
print(f"  radial code E3s={Na['es']:.5f} E3p={Na['ep']:.5f} Eh R={Na['R']:.4f} au")
print(f"  static alphaX: J integrals {yJ:.5f}, g quadrature {yR:.5f}, TDLDA g {Na['ys']:.5f}")
print(f"  exchange part {yK:.5f}, exchange/direct {yK/yJ:.3f}, total {yJ+yK:.5f}")
assert abs(m0.mo_energy[5] - Na['es']) < 5e-4 and abs(m0.mo_energy[6] - Na['ep']) < 5e-4
assert abs(np.sqrt(3)*zsp/Na['R'] - 1) < 1e-2 and abs(gH[-1] - 1) < 1e-3
assert abs(yR/yJ - 1) < 1e-3 and yJ > 0 and yJ + yK > 0 and abs(yK) < 0.5*yJ
assert 0.85 < Na['ys']/yJ < 1.4      # LDA and HF cores differ in alpha by some ten per cent
print("every check passed")
```

It prints:

```
model: a=2.0 rc=2.0 bohr, DVR step 0.5 bohr, 56 points
model bare: Es=-0.193042 Eh w=0.095510 Eh X=0.009135 au S0=26.72677 au
alpha=0.05 au w0=0.4 Eh: core/valence dipole exact -4.8464e-04
   -alpha(w)X -4.8437e-04   -alpha(0)X -4.5673e-04
alpha=4.0 au: Es with g unsquared -0.238368 Eh, X(Vpol orbitals)=0.009747 au
   S on Vpol orbitals: bare r 25.01796, static HHJ 23.10512 au
w0=4.0 Eh: Es exact -0.200805 Vpol -0.201520 +nonad -0.200663 Eh
   S exact 23.30194 HHJ 23.10391 HHJ+nonad 23.34594 au
w0=8.0 Eh: Es exact -0.201133 Vpol -0.201520 +nonad -0.201090 Eh
   S exact 23.21251 HHJ 23.10482 HHJ+nonad 23.22569 au
w0=16.0 Eh: Es exact -0.201317 Vpol -0.201520 +nonad -0.201305 Eh
   S exact 23.16155 HHJ 23.10504 HHJ+nonad 23.16544 au
error ratios w0=4/8  (E, S; E, S with nonad): 1.85 1.84 3.36 3.34
error ratios w0=8/16 (E, S; E, S with nonad): 1.91 1.91 3.43 3.39
S exact extrapolated to w0=inf 23.11060 au; core share alpha=4/2: 2.064
H n=1,l=0->n=2: X(g=1)=1.406250e-01 w^2=1.406250e-01 au
H n=2,l=0->n=3: X(g=1)=4.822531e-03 w^2=4.822531e-03 au
H n=3,l=2->n=4: X(g=1)=5.907600e-04 w^2=5.907600e-04 au
H 2s-3p, cutoff radius 2 bohr: X=-1.7335e-03 au
Li+: alpha0=0.2150 au, alpha g/r^3(0)=0.6667, N/Z=0.6667
  g(1,2,3,4,6 bohr)= 0.652 0.974 0.999 1.000 1.000
  HF: Es=-0.19630 w=0.06767 Eh alpha(w)=0.2152 R=4.1208 X=0.02141 X(g=1)=0.01701 au
  alphaX=0.00461 S0=33.962 S=33.650 au dS/S=-0.92 %
  ns-(n+1)p: w=0.13953 Eh |R|=0.1902 au alphaX=-0.0424
  +Vpol: w=0.06834 Eh (1.860 eV) R=4.0614 alphaX=0.00482 S=32.673 au f=0.7443
Na+: alpha0=1.0795 au, alpha g/r^3(0)=0.9091, N/Z=0.9091
  g(1,2,3,4,6 bohr)= 0.321 0.868 0.986 0.999 1.000
  HF: Es=-0.18180 w=0.07236 Eh alpha(w)=1.0814 R=4.5258 X=0.01260 X(g=1)=0.01431 au
  alphaX=0.01363 S0=40.966 S=39.857 au dS/S=-2.71 %
  ns-(n+1)p: w=0.13148 Eh |R|=0.3803 au alphaX=0.0747
  +Vpol: w=0.07622 Eh (2.074 eV) R=4.4086 alphaX=0.01457 S=37.748 au f=0.9591
K+: alpha0=5.7422 au, alpha g/r^3(0)=0.9474, N/Z=0.9474
  g(1,2,3,4,6 bohr)= 0.144 0.647 0.922 0.988 1.000
  HF: Es=-0.14695 w=0.05140 Eh alpha(w)=5.7594 R=5.5984 X=0.00636 X(g=1)=0.00803 au
  alphaX=0.03665 S0=62.685 S=58.174 au dS/S=-7.20 %
  ns-(n+1)p: w=0.10139 Eh |R|=0.3771 au alphaX=0.2472
  +Vpol: w=0.05807 Eh (1.580 eV) R=5.2870 alphaX=0.04232 S=51.273 au f=0.9924
Rb+: alpha0=9.5112 au, alpha g/r^3(0)=0.9730, N/Z=0.9730
  g(1,2,3,4,6 bohr)= 0.085 0.518 0.863 0.973 0.999
  HF: Es=-0.13720 w=0.04707 Eh alpha(w)=9.5449 R=5.9910 X=0.00491 X(g=1)=0.00671 au
  alphaX=0.04690 S0=71.785 S=65.209 au dS/S=-9.16 %
  ns-(n+1)p: w=0.09355 Eh |R|=0.4520 au alphaX=0.2830
  +Vpol: w=0.05451 Eh (1.483 eV) R=5.6079 alphaX=0.05500 S=56.169 au f=1.0207
Cs+: alpha0=16.4749 au, alpha g/r^3(0)=0.9818, N/Z=0.9818
  g(1,2,3,4,6 bohr)= 0.053 0.373 0.764 0.940 0.998
  HF: Es=-0.12301 w=0.03896 Eh alpha(w)=16.5352 R=6.6887 X=0.00353 X(g=1)=0.00497 au
  alphaX=0.05837 S0=89.477 S=79.336 au dS/S=-11.33 %
  ns-(n+1)p: w=0.08155 Eh |R|=0.4123 au alphaX=0.4256
  +Vpol: w=0.04612 Eh (1.255 eV) R=6.2170 alphaX=0.06965 S=66.909 au f=1.0286
Cs/Li: alpha ratio 76.8, alphaX ratio 12.7; X(Li)/X(Cs)=6.07
pyscf Na+: field 0.004 au, alpha(HF)=0.9453 au, g(38.9 bohr)=1.0000
  E3s=-0.18180 E3p=-0.10944 Eh R=4.5261 au
  radial code E3s=-0.18180 E3p=-0.10944 Eh R=4.5258 au
  static alphaX: J integrals 0.01205, g quadrature 0.01205, TDLDA g 0.01360
  exchange part -0.00037, exchange/direct -0.030, total 0.01168
every check passed
```
